**Zener's migration entropy from the slope of the shear modulus**

The program tests the estimate S = φH|μ′|/(μ + T|μ′|) and the prefactor enhancement exp(S/k). Here S and H are the migration entropy and enthalpy, φ is the elastic share of H, μ is the shear modulus and μ′ is its temperature slope. It asserts that a numerical minimization of the elastic energy reproduces the gate work 8πμRg² (gate radius R, widening g) for two different bulk moduli. For a Morse crystal sheared by 0.02, it asserts that the entropy from phonon frequencies agrees with the modulus slope within 3 percent; the comparison at a shear of 0.10 is printed without an assertion. It also enumerates the octahedral sites of a bcc crystal to confirm the factor 1/6 in D = (a²ν/6) exp(−G/kT), where D is the diffusion coefficient, a the lattice parameter, ν the attempt frequency and G the migration free energy. Arrhenius fits to generated diffusion data are asserted to return the predicted entropies for fully elastic, half-elastic and thermally expanding gates. For the fully elastic example the output shows S = 3.74 k, an enhancement of about 42 and a prefactor of about 5.9 × 10⁻⁶ m²/s. The tests do not establish that a real migration barrier is elastic.

## Program and output

```python
"""Migration entropy from the softening of the shear modulus (Zener's argument).

Result under test: if the migration free energy G(T) is elastic work
proportional to the shear modulus mu(T), then
    S = share * H * |mu'| / (mu + T*|mu'|),   enhancement = exp(S/k),
where H is the Arrhenius enthalpy near T, mu' = dmu/dT < 0 and share is the
elastic part of H. The elastic work of opening a spherical gate of radius R
by a gap u is 8*pi*mu*R*u**2. The diffusion coefficient on the octahedral
sites of a bcc crystal is D = (a**2*nu/6)*exp(-G/(k*T)).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

eV = const.e
kB = const.k / const.e          # eV/K


# ---- Elastic work of opening a gate: minimize the full elastic energy ----
def gate_work(bulk, shear, outer=100.0, elements=800):
    """Least energy for unit displacement at unit radius, free outer surface."""
    r = np.geomspace(1.0, outer, elements + 1)
    stiffness = np.zeros((elements + 1, elements + 1))
    for i in range(elements):
        h = r[i + 1] - r[i]
        mid = 0.5 * (r[i + 1] + r[i])
        slope = np.array([-1.0, 1.0]) / h
        hoop = np.array([0.5, 0.5]) / mid
        dilation = slope + 2 * hoop
        deviation = slope - hoop
        block = (bulk * np.outer(dilation, dilation)
                 + 4 / 3 * shear * np.outer(deviation, deviation))
        stiffness[i:i + 2, i:i + 2] += 4 * np.pi * mid**2 * h * block
    inner = stiffness[1:, 0]
    response = np.linalg.solve(stiffness[1:, 1:], inner)
    return 0.5 * (stiffness[0, 0] - inner @ response)


work_soft = gate_work(1.0, 1.0)
work_stiff = gate_work(3.0, 1.0)
for work in (work_soft, work_stiff):
    # tolerance: discretization error of the radial elements
    assert abs(work / (8 * np.pi) - 1) < 1e-3


# ---- Strain entropy of a Morse crystal: phonons against modulus slope ----
# Units: bond depth = 1, static bond length = 1, k = 1. Classical phonons.
morse = 5.0
cell = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2)
bonds_int = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                      [1, -1, 0], [1, 0, -1], [0, 1, -1]])
bonds = bonds_int @ cell
grid = (np.arange(6) + 0.5) / 6
q_points = np.array(list(itertools.product(grid, repeat=3)))
phase_weight = 2 * (1 - np.cos(2 * np.pi * q_points @ bonds_int.T))


def static_and_logdet(scale, gamma):
    """Static energy per atom and mean log-determinant of force matrices."""
    stretch = np.array([np.exp(gamma / 2), np.exp(-gamma / 2), 1.0])
    vec = scale * bonds * stretch
    length = np.linalg.norm(vec, axis=1)
    unit = vec / length[:, None]
    e = np.exp(-morse * (length - 1))
    energy = np.sum(e**2 - 2 * e)
    first = 2 * morse * (e - e**2)
    second = 2 * morse**2 * (2 * e**2 - e)
    along = np.einsum('bi,bj->bij', unit, unit)
    force = (second[:, None, None] * along
             + (first / length)[:, None, None] * (np.eye(3) - along))
    matrices = np.einsum('qb,bij->qij', phase_weight, force)
    sign, logdet = np.linalg.slogdet(matrices)
    assert np.all(sign > 0)
    return energy, logdet.mean()


def relaxed(gamma, temp):
    """Zero-pressure free energy and entropy, strain-independent terms left out."""
    def free(scale):
        energy, logdet = static_and_logdet(scale, gamma)
        return energy + 0.5 * temp * logdet
    best = minimize_scalar(free, bounds=(0.98, 1.05), method='bounded',
                           options={'xatol': 1e-10})
    return best.fun, -0.5 * static_and_logdet(best.x, gamma)[1]


def curvature(temp, probe=0.005):
    """Shear modulus times atomic volume."""
    return 2 * (relaxed(probe, temp)[0] - relaxed(0.0, temp)[0]) / probe**2


t_model, dt_model = 0.10, 0.01
modulus_model = curvature(t_model)
slope_model = (curvature(t_model + dt_model)
               - curvature(t_model - dt_model)) / (2 * dt_model)
entropy_rows = []
for gamma in (0.02, 0.10):
    direct = relaxed(gamma, t_model)[1] - relaxed(0.0, t_model)[1]
    entropy_rows.append((gamma, direct, -0.5 * gamma**2 * slope_model))
# tolerance: quartic strain terms and finite differences
assert abs(entropy_rows[0][1] / entropy_rows[0][2] - 1) < 0.03

# ---- Geometry factor of the octahedral network of a bcc crystal ----
sites = np.array([[.5, .5, 0], [.5, 0, .5], [0, .5, .5],
                  [.5, 0, 0], [0, .5, 0], [0, 0, .5]])
images = np.array(list(itertools.product((-1, 0, 1), repeat=3)))
all_sites = (sites[:, None, :] + images[None, :, :]).reshape(-1, 3)
tensor = np.zeros((3, 3))
neighbour_counts = []
for site in sites:
    jumps = all_sites - site
    jumps = jumps[np.abs(np.linalg.norm(jumps, axis=1) - 0.5) < 1e-9]
    neighbour_counts.append(len(jumps))
    assert np.allclose(jumps.sum(axis=0), 0)    # no correlation of jumps
    tensor += 0.5 * jumps.T @ jumps / len(sites)
assert set(neighbour_counts) == {4}
assert np.allclose(tensor, np.eye(3) / 6)

# ---- Worked example: round model parameters ----
gate_radius = 1.2e-10      # m
misfit = 0.2
mu_cold = 80.0             # GPa
soft_amp = 9.0             # GPa
soft_temp = 300.0          # K
expansion = 1.3e-5         # 1/K, linear
lattice = 2.9e-10          # m
attempt = 1.0e13           # 1/s
t_low, t_high = 800.0, 1000.0


def mu(temp):
    return mu_cold - soft_amp / np.expm1(soft_temp / temp)


def mu_slope(temp):
    x = soft_temp / temp
    return -soft_amp * x / temp * np.exp(x) / np.expm1(x)**2


def gate_state(temp, case):
    """Gate radius and gap (m) for each assumption on thermal expansion."""
    if case == 'modulus only':
        return gate_radius + 0 * temp, misfit * gate_radius + 0 * temp
    radius = gate_radius * (1 + expansion * temp)
    if case == 'fixed strain':
        return radius, misfit * radius
    return radius, gate_radius * (1 + misfit) - radius


def barrier(temp, case):
    radius, gap = gate_state(temp, case)
    return 8 * np.pi * mu(temp) * 1e9 * radius * gap**2 / eV


def entropy_formula(temp, case):
    """Entropy in eV/K from the logarithmic derivatives of the elastic work."""
    radius, gap = gate_state(temp, case)
    rate = expansion / (1 + expansion * temp)
    geometry = {'modulus only': 0.0, 'fixed strain': 3 * rate,
                'fixed solute size': rate * (1 - 2 * radius / gap)}[case]
    return -barrier(temp, case) * (mu_slope(temp) / mu(temp) + geometry)


inverse_t = np.linspace(1 / t_high, 1 / t_low, 41)
window = 1 / inverse_t
t_mid = 1 / inverse_t.mean()
d_bare = lattice**2 * attempt / 6


def arrhenius_fit(free_energy):
    """Enthalpy (eV) and entropy (units of k) read from ln D against 1/T."""
    log_d = np.log(d_bare) - free_energy / (kB * window)
    slope, intercept = np.polyfit(inverse_t, log_d, 1)
    return -slope * kB, intercept - np.log(d_bare)


cases = ('modulus only', 'fixed strain', 'fixed solute size')
results = {}
for case in cases:
    h_fit, s_fit = arrhenius_fit(barrier(window, case))
    s_calc = entropy_formula(t_mid, case) / kB
    # tolerance: curvature of the Arrhenius plot inside the window
    assert abs(s_fit - s_calc) < 0.01
    results[case] = (h_fit, s_fit, s_calc)

mu_mid, fall = mu(t_mid), -mu_slope(t_mid)
tangent = mu_mid + t_mid * fall
h_main, s_fit_main, s_exact = results['modulus only']
s_main = h_main * fall / tangent / kB
assert abs(s_main - s_fit_main) < 0.01
s_wrong = h_main * fall / mu_mid / kB
s_cold = h_main * fall / mu_cold / kB
assert s_wrong > s_fit_main + 0.5

# Half of the enthalpy elastic: same total enthalpy, half the elastic work.
share = 0.5
half_free = share * barrier(window, 'modulus only') + (1 - share) * h_main
h_half, s_half_fit = arrhenius_fit(half_free)
s_half = share * h_half * fall / tangent / kB
assert abs(s_half - s_half_fit) < 0.01

# ---- Output ----
print(f"gate work / (8 pi mu R u^2), bulk/shear = 1: {work_soft/(8*np.pi):.5f}")
print(f"gate work / (8 pi mu R u^2), bulk/shear = 3: {work_stiff/(8*np.pi):.5f}")
print(f"Morse crystal: temperature {t_model:.2f} bond depths / k")
print(f"Morse crystal: modulus*volume {modulus_model:.3f} bond depths")
print(f"Morse crystal: slope of modulus*volume {slope_model:.3f} k")
for gamma, direct, predicted in entropy_rows:
    print(f"shear {gamma:.2f}: entropy from phonons {direct:.4e} k/atom")
    print(f"shear {gamma:.2f}: entropy from modulus slope {predicted:.4e} k/atom")
    print(f"shear {gamma:.2f}: ratio phonons/slope {direct/predicted:.4f}")
print(f"octahedral neighbours: {neighbour_counts[0]}")
print(f"geometry factor D/(a^2 rate): {tensor[0, 0]:.5f}")
print(f"gate radius: {gate_radius*1e10:.2f} angstrom; misfit: {misfit:.2f}")
print(f"cold shear modulus: {mu_cold:.1f} GPa")
print(f"softening amplitude: {soft_amp:.1f} GPa; scale: {soft_temp:.0f} K")
print(f"linear expansion coefficient: {expansion:.2e} 1/K")
print(f"lattice parameter: {lattice*1e10:.2f} angstrom")
print(f"attempt frequency: {attempt:.2e} 1/s")
print(f"window: {t_low:.0f} to {t_high:.0f} K; mid-temperature {t_mid:.2f} K")
print(f"barrier at cold modulus: "
      f"{barrier(1.0, 'modulus only'):.4f} eV")
print(f"barrier at mid-temperature: "
      f"{barrier(t_mid, 'modulus only'):.4f} eV")
print(f"modulus at mid-temperature: {mu_mid:.3f} GPa")
print(f"modulus slope at mid-temperature: {-fall:.5f} GPa/K")
print(f"tangent intercept of modulus: {tangent:.3f} GPa")
print(f"Arrhenius enthalpy: {h_main:.4f} eV")
print(f"entropy, working formula: {s_main:.3f} k = {s_main*kB:.4e} eV/K")
print(f"entropy, Arrhenius intercept: {s_fit_main:.3f} k")
print(f"enhancement exp(S/k): {np.exp(s_main):.1f}")
print(f"bare prefactor: {d_bare:.3e} m^2/s")
print(f"enhanced prefactor: {d_bare*np.exp(s_main):.3e} m^2/s")
print(f"dividing by mu(T): S = {s_wrong:.3f} k, factor {np.exp(s_wrong):.1f}")
print(f"dividing by cold mu: S = {s_cold:.3f} k, factor {np.exp(s_cold):.1f}")
print(f"elastic share {share:.1f}: S = {s_half:.3f} k, "
      f"factor {np.exp(s_half):.2f}")
for case in cases[1:]:
    h_case, s_case, s_calc = results[case]
    print(f"{case}: H = {h_case:.4f} eV, S = {s_calc:.3f} k, "
          f"factor {np.exp(s_calc):.1f}")
slope_error = 0.2
print(f"relative slope error {slope_error:.1f} at fixed G and mu: enhancement changes by factor "
      f"{np.exp(slope_error*s_main):.2f}")
print("all tests passed")
```

It prints:

```
gate work / (8 pi mu R u^2), bulk/shear = 1: 1.00001
gate work / (8 pi mu R u^2), bulk/shear = 3: 1.00001
Morse crystal: temperature 0.10 bond depths / k
Morse crystal: modulus*volume 11.633 bond depths
Morse crystal: slope of modulus*volume -8.900 k
shear 0.02: entropy from phonons 1.7819e-03 k/atom
shear 0.02: entropy from modulus slope 1.7799e-03 k/atom
shear 0.02: ratio phonons/slope 1.0011
shear 0.10: entropy from phonons 4.5813e-02 k/atom
shear 0.10: entropy from modulus slope 4.4499e-02 k/atom
shear 0.10: ratio phonons/slope 1.0295
octahedral neighbours: 4
geometry factor D/(a^2 rate): 0.16667
gate radius: 1.20 angstrom; misfit: 0.20
cold shear modulus: 80.0 GPa
softening amplitude: 9.0 GPa; scale: 300 K
linear expansion coefficient: 1.30e-05 1/K
lattice parameter: 2.90 angstrom
attempt frequency: 1.00e+13 1/s
window: 800 to 1000 K; mid-temperature 888.89 K
barrier at cold modulus: 0.8674 eV
barrier at mid-temperature: 0.6243 eV
modulus at mid-temperature: 57.581 GPa
modulus slope at mid-temperature: -0.02972 GPa/K
tangent intercept of modulus: 83.996 GPa
Arrhenius enthalpy: 0.9107 eV
entropy, working formula: 3.739 k = 3.2221e-04 eV/K
entropy, Arrhenius intercept: 3.739 k
enhancement exp(S/k): 42.1
bare prefactor: 1.402e-07 m^2/s
enhanced prefactor: 5.895e-06 m^2/s
dividing by mu(T): S = 5.454 k, factor 233.8
dividing by cold mu: S = 3.926 k, factor 50.7
elastic share 0.5: S = 1.870 k, factor 6.49
fixed strain: H = 0.9206 eV, S = 3.581 k, factor 35.9
fixed solute size: H = 0.8800 eV, S = 4.172 k, factor 64.8
relative slope error 0.2 at fixed G and mu: enhancement changes by factor 2.11
all tests passed
```
